# Predictor-Corrector Schrödinger-Poisson Solution and Capacitance of a MOS Channel: a numerical check

```python
"""
Schroedinger-Poisson solution of a thin undoped MOS channel by a
predictor-corrector density update.

Result under test:
  1/Cg = 1/Cox + 1/Cq + tc/eps,   Cq = q^2 sum_i D_i,
  tc = double integral of rhoD(z) min(z,z') rhodelta(z'),
and the update converges locally because its error matrix
(L+P)^-1 (P-X) has all eigenvalues strictly between -1 and 1.

Symbols: phi potential (V), Fermi level = 0, band edge = -q phi;
  L discrete Poisson operator including the gate oxide,
  X exact density response, P local response used by the predictor,
  D_i thermal density of states of subband i, rhoD density weighted by D_i,
  rhodelta normalized profile of added charge, zbar charge centroid,
  zac centroid of added charge.
Internal units: nm, eV, V, elementary charge.
"""
import numpy as np
from scipy.constants import hbar, m_e, e, epsilon_0, k
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.special import expit

KIN = hbar**2 / (2 * m_e) / e * 1e18          # eV nm^2
DOS = m_e / (np.pi * hbar**2) * e * 1e-18     # 1/(eV nm^2), spin included
EPS0 = epsilon_0 / e * 1e-9                   # e/(V nm)
UF = e * 1e20                                 # e/(V nm^2) -> uF/cm^2
TEMP = 300.0
KT = k * TEMP / e
T_FILM, T_OX, ER_S, ER_OX = 8.0, 1.0, 12.0, 4.0
EPS = ER_S * EPS0
COX = ER_OX * EPS0 / T_OX
LADDERS = [("A", 2, 0.9, 0.2), ("B", 4, 0.2, 0.4)]   # name, g, m_z, m_d
NGRID = 160


def poisson_matrix(n):
    s = EPS * n / T_FILM
    L = np.diag(np.full(n + 1, 2 * s))
    L -= np.diag(np.full(n, s), 1) + np.diag(np.full(n, s), -1)
    L[0, 0] = s + COX
    L[n, n] = s
    return L


def states(phi):
    n = len(phi) - 1
    h = T_FILM / n
    out = []
    for _, g, mz, md in LADDERS:
        t = KIN / (mz * h * h)
        E, C = eigh_tridiagonal(2 * t - phi[1:-1], np.full(n - 2, -t))
        out.append((g * md * DOS, E, C))
    return out


def filling(dos, E):
    return dos * KT * np.logaddexp(0, -E / KT)


def density(st):
    inner = sum((C**2) @ filling(d, E) for d, E, C in st)
    return np.concatenate(([0.0], inner, [0.0]))


def predicted(st, shift):
    """Predictor density and its local derivative for a potential change."""
    nu, slope = np.zeros(len(shift)), np.zeros(len(shift))
    for d, E, C in st:
        x = (shift[1:-1, None] - E[None, :]) / KT
        nu[1:-1] += d * KT * np.sum(C**2 * np.logaddexp(0, x), axis=1)
        slope[1:-1] += d * np.sum(C**2 * expit(x), axis=1)
    return nu, slope


def pc_step(phi_old, V, L):
    """Schroedinger solution, then Newton solution of predictor Poisson."""
    st = states(phi_old)
    phi = phi_old.copy()
    for it in range(100):
        nu, slope = predicted(st, phi - phi_old)
        res = L @ phi + nu
        res[0] -= COX * V
        step = -np.linalg.solve(L + np.diag(slope), res)
        if it > 0:
            assert step.max() < 1e-9       # monotone descent after first step
        phi = phi + step
        if np.abs(step).max() < 1e-8:
            return phi
    raise AssertionError("inner Newton did not converge")


def plain_step(phi, V, L):
    rhs = -density(states(phi))
    rhs[0] += COX * V
    return np.linalg.solve(L, rhs)


def solve(V, n=NGRID, start=None):
    L = poisson_matrix(n)
    phi = np.zeros(n + 1) if start is None else start.copy()
    changes = []
    for _ in range(100):
        new = pc_step(phi, V, L)
        changes.append(new - phi)
        phi = new
        if np.abs(changes[-1]).max() < 1e-9:
            return phi, changes
    raise AssertionError("outer iteration did not converge")


def response(st):
    """Exact first-order response of nodal density to nodal potential."""
    m = st[0][2].shape[0]
    X, P = np.zeros((m + 2, m + 2)), np.zeros(m + 2)
    for d, E, C in st:
        N, D = filling(d, E), d * expit(-E / KT)
        gap = E[:, None] - E[None, :] + np.eye(m)
        K = -(N[:, None] - N[None, :]) / gap
        K[np.diag_indices(m)] = D
        for i in range(m):
            X[1:-1, 1:-1] += np.outer(C[:, i], C[:, i]) * ((C * K[i]) @ C.T)
        P[1:-1] += (C**2) @ D
    return (X + X.T) / 2, P


def charge_and_centroid(phi):
    nu = density(states(phi))
    z = np.linspace(0, T_FILM, len(phi))
    return nu.sum(), nu @ z / nu.sum()


def analyse(V):
    phi, changes = solve(V)
    st = states(phi)
    L = poisson_matrix(NGRID)
    X, P = response(st)
    z = np.linspace(0, T_FILM, NGRID + 1)
    N, zbar = charge_and_centroid(phi)
    drive = np.zeros(NGRID + 1)
    drive[0] = COX
    dnu = X @ np.linalg.solve(L + X, drive)
    Cg, Cq = dnu.sum(), sum((d * expit(-E / KT)).sum() for d, E, _ in st)
    tc = (P / Cq) @ np.minimum.outer(z, z) @ (dnu / Cg)
    zac = z @ dnu / Cg
    # separate self-consistent solutions at shifted gate voltage
    dV = 2e-4
    up, dn = solve(V + dV, start=phi)[0], solve(V - dV, start=phi)[0]
    (Nu, zu), (Nd, zd) = charge_and_centroid(up), charge_and_centroid(dn)
    Cg_fd = (Nu - Nd) / (2 * dV)
    inv_cs = (up[0] - dn[0]) / (Nu - Nd)
    inv_back = (up[-1] - dn[-1]) / (Nu - Nd)
    assert abs(Cg / Cg_fd - 1) < 3e-4
    assert abs(Cg_fd * (1 / COX + 1 / Cq + tc / EPS) - 1) < 3e-4
    assert abs((1 / Cq + tc / EPS) / inv_cs - 1) < 1e-3
    assert abs((Nu * zu - Nd * zd) / (Nu - Nd) / zac - 1) < 1e-3
    assert abs(inv_cs - zac / EPS - inv_back) < 1e-3 * inv_cs
    assert abs(phi[0] - phi[-1] - N * zbar / EPS) < 1e-7
    # operator bounds behind local convergence, and uniform-shift rule
    scale = P.max()
    assert np.abs(X.sum(axis=1) - P).max() < 1e-8 * scale
    assert np.linalg.eigvalsh(X).min() > -1e-9 * scale
    assert np.linalg.eigvalsh(2 * np.diag(P) - X).min() > -1e-9 * scale
    if min(E[0] for _, E, _ in st) > 0:
        assert np.linalg.eigvalsh(np.diag(P) - X).min() > -1e-9 * scale
    lam, vec = eigh(np.diag(P) - X, L + np.diag(P))
    assert lam.min() > -1 and lam.max() < 1
    return dict(V=V, phi=phi, changes=changes, st=st, L=L, X=X, P=P, N=N,
                zbar=zbar, Cg=Cg, Cq=Cq, tc=tc, zac=zac, lam=lam, vec=vec,
                inv_back=inv_back, Cg_fd=Cg_fd,
                Cg_short=1 / (1 / COX + 1 / Cq + zbar / EPS))


# subband filling formula against direct integration of the Fermi function
for level in (-0.05, 0.08):
    num = quad(lambda E: expit(-E / KT), level, level + 1.5,
               epsabs=1e-13, limit=200)[0]
    assert abs(num / filling(1.0, level) - 1) < 1e-7

table = [analyse(V) for V in (-0.3, 0.3, 0.6, 1.0, 1.5)]
low, main = table[0], table[3]
assert abs(low["zbar"] - T_FILM / 2) < 1e-3       # symmetric empty well
assert abs(low["Cq"] * KT / low["N"] - 1) < 1e-3  # nondegenerate limit

# exact response against finite difference of the density
phi, L, X, P, V = (main[s] for s in ("phi", "L", "X", "P", "V"))
z = np.linspace(0, T_FILM, NGRID + 1)
w = np.cos(2.3 * z) + 0.3 * z
d = 1e-5
fd = (density(states(phi + d * w)) - density(states(phi - d * w))) / (2 * d)
assert np.abs(fd - X @ w).max() < 1e-4 * np.abs(fd).max()

# predicted error factor of the predictor-corrector map
i = np.argmax(np.abs(main["lam"]))
lam_pc = main["lam"][i]
v = main["vec"][:, i] / np.abs(main["vec"][:, i]).max()
fd = (pc_step(phi + d * v, V, L) - pc_step(phi - d * v, V, L)) / (2 * d)
assert np.abs(fd - lam_pc * v).max() < 1e-3 * abs(lam_pc)
norms = [np.sqrt(c @ (L + np.diag(P)) @ c) for c in main["changes"]]
observed = norms[-1] / norms[-2]
assert observed < 1.01 * abs(lam_pc)

# plain iteration: error factor and damping limit
lam_all, vec = eigh(X, L)
lam_plain = lam_all[-1]
u = vec[:, -1] / np.abs(vec[:, -1]).max()
fd = (plain_step(phi + d * u, V, L) - plain_step(phi - d * u, V, L)) / (2 * d)
assert np.abs(fd + lam_plain * u).max() < 1e-3 * lam_plain
assert lam_plain > 1
alpha_max = 2 / (1 + lam_plain)
growth = []
for factor in (0.8, 1.2):
    trial = phi + d * u
    for _ in range(10):
        trial = trial + factor * alpha_max * (plain_step(trial, V, L) - trial)
    growth.append(np.abs(trial - phi).max() / d)
assert growth[0] < 0.05 and growth[1] > 10
best_damped = (lam_all[-1] - lam_all[0]) / (2 + lam_all[-1] + lam_all[0])

# Schroedinger equation solved again in a sine basis with Gauss quadrature
x, wt = np.polynomial.legendre.leggauss(300)
x, wt = (x + 1) * T_FILM / 2, wt * T_FILM / 2
order = np.arange(1, 61)
S = np.sqrt(2 / T_FILM) * np.sin(np.outer(x, order) * np.pi / T_FILM)
pot = CubicSpline(z, phi)(x)
n_sine, level_diff = np.zeros(len(x)), 0.0
for (_, g, mz, md), (_, E_grid, _) in zip(LADDERS, main["st"]):
    H = np.diag(KIN / mz * (order * np.pi / T_FILM)**2)
    E, c = np.linalg.eigh(H - S.T @ ((wt * pot)[:, None] * S))
    n_sine += (S @ c)**2 @ filling(g * md * DOS, E)
    level_diff = max(level_diff, np.abs(E[:3] - E_grid[:3]).max())
N_sine = wt @ n_sine
z_sine = wt @ (x * n_sine) / N_sine
assert level_diff < 1e-3
assert abs(N_sine / main["N"] - 1) < 1e-2
assert abs(z_sine - main["zbar"]) < 1e-2

# second-order grid convergence of the self-consistent centroid
coarse = charge_and_centroid(solve(V, 80)[0])
fine = charge_and_centroid(solve(V, 320)[0])
grid_ratio = (coarse[1] - main["zbar"]) / (main["zbar"] - fine[1])
assert 3 < grid_ratio < 5

print(f"film {T_FILM} nm, eps_r {ER_S}; oxide {T_OX} nm, eps_r {ER_OX}")
print(f"temperature {TEMP} K, kT = {KT*1e3:.3f} meV")
for name, g, mz, md in LADDERS:
    print(f"ladder {name}: g={g}, m_z={mz}, m_d={md},"
          f" D0={g*md*DOS:.4f} /(eV nm^2), q^2 D0={g*md*DOS*UF:.2f} uF/cm^2")
print(f"Cox = {COX*UF:.4f} uF/cm^2, grid step = {T_FILM/NGRID} nm")
print(f"--- worked case V_G = {V} V, start phi = 0 ---")
for j, c in enumerate(main["changes"], 1):
    if j <= 16:
        print(f"outer step {j}: largest change {np.abs(c).max():.2e} V")
print(f"outer steps in all: {len(main['changes'])}")
print(f"predictor-corrector eigenvalues: min {main['lam'].min():.4f},"
      f" max {main['lam'].max():.4f}; observed last ratio {observed:.4f}")
print(f"plain iteration: lambda = {lam_plain:.3f},"
      f" damping limit = {alpha_max:.4f}, best ratio = {best_damped:.4f}")
print(f"10 damped steps: error factor {growth[0]:.2e} at 0.8 limit,"
      f" {growth[1]:.2e} at 1.2 limit")
print(f"phi(0) = {phi[0]:.5f} V, phi(T) = {phi[-1]:.5f} V,"
      f" drop = {phi[0]-phi[-1]:.5f} V")
for (name, *_), (dos, E, _) in zip(LADDERS, main["st"]):
    share = filling(dos, E) / main["N"] * 100
    print(f"ladder {name} levels (meV): "
          + ", ".join(f"{a*1e3:.2f}" for a in E[:3])
          + "; shares (%): " + ", ".join(f"{a:.2f}" for a in share[:3]))
print(f"N = {main['N']*1e14:.4e} cm^-2, Q = {main['N']*UF:.4f} uC/cm^2")
print(f"zbar = {main['zbar']:.4f} nm, zac = {main['zac']:.4f} nm,"
      f" tc = {main['tc']:.4f} nm")
print(f"oxide equivalents: zbar {main['zbar']*ER_OX/ER_S:.4f} nm,"
      f" tc {main['tc']*ER_OX/ER_S:.4f} nm,"
      f" 1/Cq {ER_OX*EPS0/main['Cq']:.4f} nm")
print(f"total equivalent oxide thickness = {ER_OX*EPS0/main['Cg']:.4f} nm")
print(f"inverse capacitances (cm^2/uF): oxide {1/COX/UF:.5f},"
      f" quantum {1/main['Cq']/UF:.5f}, tc/eps {main['tc']/EPS/UF:.5f}")
print(f"other split (cm^2/uF): zac/eps {main['zac']/EPS/UF:.5f},"
      f" dphi(T)/dQ {main['inv_back']/UF:.5f}")
print(f"Cg: formula {main['Cg']*UF:.5f}, voltage difference"
      f" {main['Cg_fd']*UF:.5f} uF/cm^2")
print(f"sine basis: largest level difference {level_diff*1e3:.4f} meV,"
      f" N ratio {N_sine/main['N']:.5f}, zbar {z_sine:.4f} nm")
print(f"grid: zbar at 80/160/320 intervals {coarse[1]:.5f},"
      f" {main['zbar']:.5f}, {fine[1]:.5f} nm; ratio {grid_ratio:.3f}")
print("--- table: C in uF/cm^2, lengths in nm, N in cm^-2 ---")
for r in table:
    print(f"V_G={r['V']:.1f} V: N={r['N']*1e14:.3e} Cq={r['Cq']*UF:.4g}"
          f" zbar={r['zbar']:.3f} zac={r['zac']:.3f} tc={r['tc']:.3f}")
    print(f"   Cg={r['Cg']*UF:.4g} with zbar instead of tc:"
          f" {r['Cg_short']*UF:.4g} ({(r['Cg_short']/r['Cg']-1)*100:.2f} %)"
          f" steps={len(r['changes'])} max|eig|={np.abs(r['lam']).max():.4f}")
print("all good")
```

It prints:

```
film 8.0 nm, eps_r 12.0; oxide 1.0 nm, eps_r 4.0
temperature 300.0 K, kT = 25.852 meV
ladder A: g=2, m_z=0.9, m_d=0.2, D0=1.6709 /(eV nm^2), q^2 D0=26.77 uF/cm^2
ladder B: g=4, m_z=0.2, m_d=0.4, D0=6.6837 /(eV nm^2), q^2 D0=107.08 uF/cm^2
Cox = 3.5417 uF/cm^2, grid step = 0.05 nm
--- worked case V_G = 1.0 V, start phi = 0 ---
outer step 1: largest change 3.02e-01 V
outer step 2: largest change 2.19e-02 V
outer step 3: largest change 1.63e-03 V
outer step 4: largest change 2.31e-04 V
outer step 5: largest change 3.43e-05 V
outer step 6: largest change 5.23e-06 V
outer step 7: largest change 8.14e-07 V
outer step 8: largest change 1.29e-07 V
outer step 9: largest change 2.07e-08 V
outer step 10: largest change 3.34e-09 V
outer step 11: largest change 5.44e-10 V
outer steps in all: 11
predictor-corrector eigenvalues: min 0.0000, max 0.1639; observed last ratio 0.1629
plain iteration: lambda = 21.324, damping limit = 0.0896, best ratio = 0.9143
10 damped steps: error factor 6.06e-03 at 0.8 limit, 2.90e+01 at 1.2 limit
phi(0) = 0.32376 V, phi(T) = -0.05858 V, drop = 0.38234 V
ladder A levels (meV): -56.73, 41.90, 74.94; shares (%): 66.47, 5.21, 1.55
ladder B levels (meV): 36.10, 128.21, 268.77; shares (%): 25.56, 0.81, 0.00
N = 1.4949e+13 cm^-2, Q = 2.3950 uC/cm^2
zbar = 1.6961 nm, zac = 1.1150 nm, tc = 0.9086 nm
oxide equivalents: zbar 0.5654 nm, tc 0.3029 nm, 1/Cq 0.0678 nm
total equivalent oxide thickness = 1.3706 nm
inverse capacitances (cm^2/uF): oxide 0.28235, quantum 0.01913, tc/eps 0.08552
other split (cm^2/uF): zac/eps 0.10494, dphi(T)/dQ -0.00029
Cg: formula 2.58396, voltage difference 2.58396 uF/cm^2
sine basis: largest level difference 0.0810 meV, N ratio 0.99939, zbar 1.6968 nm
grid: zbar at 80/160/320 intervals 1.69523, 1.69614, 1.69637 nm; ratio 3.996
--- table: C in uF/cm^2, lengths in nm, N in cm^-2 ---
V_G=-0.3 V: N=1.021e+08 Cq=0.0006325 zbar=4.000 zac=4.000 tc=3.072
   Cg=0.0006323 with zbar instead of tc: 0.0006323 (-0.01 %) steps=2 max|eig|=0.0000
V_G=0.3 V: N=4.291e+12 Cq=23.36 zbar=2.569 zac=1.804 tc=1.413
   Cg=2.183 with zbar instead of tc: 1.764 (-19.19 %) steps=9 max|eig|=0.1064
V_G=0.6 V: N=8.654e+12 Cq=38.86 zbar=2.047 zac=1.348 tc=1.082
   Cg=2.439 with zbar instead of tc: 1.997 (-18.13 %) steps=10 max|eig|=0.1359
V_G=1.0 V: N=1.495e+13 Cq=52.26 zbar=1.696 zac=1.115 tc=0.909
   Cg=2.584 with zbar instead of tc: 2.169 (-16.07 %) steps=11 max|eig|=0.1639
V_G=1.5 V: N=2.317e+13 Cq=64.37 zbar=1.463 zac=0.981 tc=0.808
   Cg=2.674 with zbar instead of tc: 2.296 (-14.16 %) steps=12 max|eig|=0.1973
all good
```
